**Bandwidth collapse of a driven cosine-band chain**

A chain with band $E_0-2J\cos ka$, driven by the force $eF\cos\omega t$, has quasienergy width $4J|J_0(K)|$, where $K=eFa/(\hbar\omega)$. Here $J$ is the hopping energy, $a$ the site spacing, $F$ the field amplitude, $\omega$ the angular frequency and $J_0$ the Bessel function of order zero. The program integrates the site equation in the position gauge and asserts that its one-period phase factors agree with the quasienergy band derived in the text, including a case with a band wider than $\hbar\omega$ and a shifted drive phase. It also asserts the first zero, $K=2.4048$, and the spreading law after five periods and within one cycle. For a GaAs/AlGaAs superlattice of period 12 nm driven at 2.5 THz, with rough typical material parameters, the output gives a localization field of 20.7 kV/cm. A driven many-miniband calculation leaves a width of 0.10 meV out of 7.94 meV at that field. The program also prints estimates for scattering, thermal occupation, screening, field error and the required intensity.

## Numerical check

```python
"""
Result under test: a chain with band E(k) = E0 - 2 J cos(k a), driven by the
force e F cos(w t), has quasienergies E0 - 2 J J0(K) cos(k a) modulo hbar w,
with K = e F a/(hbar w).  Its width 4 J |J0(K)| first vanishes at K = 2.4048.
J: hopping energy, a: spacing, F: field amplitude, w: angular frequency,
J0: Bessel function of order zero.  The tests on the chain use hbar w = 1
as energy unit and w t as time.  The example is a GaAs/AlGaAs superlattice
with rough typical parameters, energies in meV and lengths in nm.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros

TWO_PI = 2 * np.pi


def cycle_average(K):
    """Average of cos(K sin(theta)) over one cycle, by quadrature."""
    theta = TWO_PI * np.arange(128) / 128
    return np.mean(np.cos(K * np.sin(theta)))


def bessel_series(K):
    return sum((-1)**m * (K / 2)**(2 * m) / math.factorial(m)**2
               for m in range(25))


def propagate(J, K, times, half, phase=0.0):
    """Site amplitudes in the position gauge, starting on site 0."""
    n = np.arange(-half, half + 1)

    def rate(t, c):
        h = -K * np.cos(t + phase) * n * c
        h[1:] -= J * c[:-1]
        h[:-1] -= J * c[1:]
        return -1j * h

    start = (n == 0).astype(complex)
    sol = solve_ivp(rate, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return n, sol.y


def bloch_phase_factor(J, K, ka, half=28, phase=0.0):
    """One-period phase factor of each Bloch wave from the site propagator."""
    n, c = propagate(J, K, [TWO_PI], half, phase)
    return np.exp(-1j * np.outer(ka, n)) @ c[:, -1]


# ---- Bessel average and its first zero
for K in (0.5, 1.7, 2.4, 4.0):
    assert abs(cycle_average(K) - bessel_series(K)) < 1e-12
K_loc = brentq(cycle_average, 2.40, 2.41, xtol=1e-13)
assert abs(K_loc - jn_zeros(0, 1)[0]) < 1e-10
assert min(cycle_average(K) for K in np.linspace(0, 2.40, 241)) > 0

# ---- quasienergy band from direct propagation on the sites
ka = np.linspace(-np.pi, np.pi, 25)
J_test = 0.2
width_table = []
for K in (0.8, 1.7, K_loc, 3.5):
    factor = bloch_phase_factor(J_test, K, ka)
    predicted = np.exp(1j * TWO_PI * 2 * J_test * j0(K) * np.cos(ka))
    assert np.max(abs(factor - predicted)) < 1e-5
    quasienergy = -np.angle(factor) / TWO_PI
    ratio = np.ptp(quasienergy) / (4 * J_test)
    assert abs(ratio - abs(j0(K))) < 1e-5
    width_table.append((K, ratio, abs(j0(K))))

# band wider than the photon energy, with a shifted drive phase
J_wide, K_wide, drive_phase = 0.9, 1.7, 0.7
factor = bloch_phase_factor(J_wide, K_wide, ka, 34, drive_phase)
shifted = np.cos(ka - K_wide * np.sin(drive_phase))
predicted = np.exp(1j * TWO_PI * 2 * J_wide * j0(K_wide) * shifted)
wide_error = np.max(abs(factor - predicted))
assert wide_error < 1e-5

# ---- spreading over five periods, away from and at the zero
periods = 5
rms_five = []
for K in (1.2, K_loc):
    n, c = propagate(J_test, K, [TWO_PI * periods], 32)
    mean_square = np.sum(n**2 * abs(c[:, -1])**2)
    formula = 2 * (J_test * TWO_PI * periods * j0(K))**2
    assert abs(mean_square - formula) < 1e-4
    rms_five.append(np.sqrt(mean_square))

# ---- superlattice: rough typical inputs
well, barrier = 8.0, 4.0              # nm
a = well + barrier                    # nm
V_barrier = 250.0                     # meV
mass, mass_barrier = 0.067, 0.092     # electron masses
freq = 2.5e12                         # Hz
tau = 0.5e-12                         # s, scattering time
density = 1e21                        # 1/m^3
eps_r, index = 12.9, 3.6              # lattice permittivity, refractive index
stack_periods = 50
temperature = 77.0                    # K
breakdown = 400.0                     # kV/cm

photon = const.h * freq / const.e * 1e3                         # meV
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e21       # meV nm^2
orders = np.arange(-7, 8)
difference = orders[:, None] - orders[None, :]
potential = V_barrier * ((difference == 0)
                         - well / a * np.sinc(difference * well / a))


def hamiltonians(ka_values):
    """Plane-wave matrices with uniform mass, one per value of k a."""
    wave = (np.asarray(ka_values)[:, None] + TWO_PI * orders) / a
    H = np.repeat(potential[None, :, :], len(wave), axis=0)
    i = np.arange(len(orders))
    H[:, i, i] += kinetic / mass * wave**2
    return H


grid = TWO_PI * np.arange(64) / 64
bands = np.linalg.eigvalsh(hamiltonians(grid))
band = bands[:, 0]
W = np.ptp(band)
gap = bands[:, 1].min() - band.max()
hop = np.array([np.mean(band * np.cos(m * grid)) for m in range(7)])
J = -hop[1]
assert J > 0 and W < photon


def kronig_penney_edges(m_b):
    """Edges of the lowest miniband from matching at the interfaces."""
    def cos_ka(E):
        q = np.sqrt(E * mass / kinetic)
        kap = np.sqrt((V_barrier - E) * m_b / kinetic)
        x = kap * mass / (q * m_b)
        return (np.cos(q * well) * np.cosh(kap * barrier)
                + 0.5 * (x - 1 / x) * np.sin(q * well)
                * np.sinh(kap * barrier))
    return (brentq(lambda E: cos_ka(E) - 1, 5, 90),
            brentq(lambda E: cos_ka(E) + 1, 5, 90))


low, high = kronig_penney_edges(mass)
assert abs(low - band.min()) < 0.1 and abs(high - band.max()) < 0.1
low_b, high_b = kronig_penney_edges(mass_barrier)
W_heavy = high_b - low_b

# ---- localization field and motion within one cycle
field = K_loc * photon / a * 10       # meV/nm per charge -> kV/cm
times = np.linspace(0, TWO_PI, 81)
n, c = propagate(J / photon, K_loc, times, 24)
rms_cycle = np.sqrt(np.sum(n[:, None]**2 * abs(c)**2, axis=0))
for i in (13, 40, 61):
    re = quad(lambda t: np.cos(K_loc * np.sin(t)), 0, times[i])[0]
    im = quad(lambda t: np.sin(K_loc * np.sin(t)), 0, times[i])[0]
    expected = np.sqrt(2) * J / photon * np.hypot(re, im)
    assert abs(rms_cycle[i] - expected) < 1e-5
assert rms_cycle[-1] < 1e-3

# ---- neglected: longer hops, then all minibands in the plane-wave basis
m = np.arange(1, 7)
averaged = np.cos(np.outer(grid, m)) @ (2 * hop[1:] * j0(m * K_loc))
width_hops = np.ptp(averaged)


def many_band_width(K, steps=600):
    """Quasienergy width and least lowest-miniband weight of its states."""
    ka_half = np.linspace(0, np.pi, 13)
    U = np.repeat(np.eye(len(orders), dtype=complex)[None], 13, axis=0)
    dt = TWO_PI / steps
    for s in range(steps):
        shift = K * np.sin((s + 0.5) * dt)
        E, v = np.linalg.eigh(hamiltonians(ka_half + shift))
        phases = np.exp(-1j * E * dt / photon)
        U = (v * phases[:, None, :]) @ (v.transpose(0, 2, 1) @ U)
    ground = np.linalg.eigh(hamiltonians(ka_half))[1][:, :, 0]
    values, vectors = np.linalg.eig(U)
    weights = abs(np.einsum("kg,kgs->ks", ground, vectors))**2
    pick = np.argmax(weights, axis=1)
    rows = np.arange(13)
    level = -np.angle(values[rows, pick]) * photon / TWO_PI
    level = (level - hop[0] + photon / 2) % photon - photon / 2
    return np.ptp(level), weights[rows, pick].min()


width_static, _ = many_band_width(0.0, 20)
assert abs(width_static - W) < 1e-6
width_mid, weight_mid = many_band_width(1.2)
width_full, weight_full = many_band_width(K_loc)
width_coarse, _ = many_band_width(K_loc, 300)
assert abs(width_full - width_coarse) < 0.02
assert min(weight_mid, weight_full) > 0.8
assert abs(width_mid - W * j0(1.2)) < 0.05 * W
assert width_full < 0.10 * W

# ---- sizes of the other neglected effects
period = 1 / freq
broadening = const.hbar / tau / const.e * 1e3
kT = const.k * temperature / const.e * 1e3
band_mass = kinetic / (J * a**2)
plasma = np.sqrt(density * const.e**2 / (const.epsilon_0 * eps_r
                 * band_mass * const.m_e)) / TWO_PI
wavelength = const.c / (index * freq) * 1e6
stack = stack_periods * a * 1e-3
intensity = 0.5 * index * const.epsilon_0 * const.c * (field * 1e5)**2

print(f"First zero K = {K_loc:.6f}")
print(f"Series J0(2.40) = {bessel_series(2.40):.6f}")
print(f"Series J0(2.41) = {bessel_series(2.41):.6f}")
print(f"Chain test hopping J/(hbar w) = {J_test}")
for K, ratio, formula in width_table:
    print(f"K = {K:.4f}: width ratio {ratio:.6f}, |J0| {formula:.6f}")
print(f"Wide band: J/(hbar w) = {J_wide}, K = {K_wide}, "
      f"phase = {drive_phase} rad")
print(f"Wide band: largest phase-factor error = {wide_error:.1e}")
print(f"rms spread, {periods} periods, K=1.2: {rms_five[0]:.4f} sites")
print(f"rms spread, {periods} periods, first zero: {rms_five[1]:.1e} sites")
print(f"Well, barrier, period = {well}, {barrier}, {a} nm")
print(f"Barrier height (rough) = {V_barrier:.0f} meV")
print(f"Mass in wells (rough) = {mass} electron masses")
print(f"Drive frequency = {freq/1e12:.2f} THz")
print(f"Drive period = {period*1e12:.3f} ps")
print(f"Photon energy = {photon:.3f} meV")
print(f"Lowest miniband edges = {band.min():.3f}, {band.max():.3f} meV")
print(f"Static miniband width W = {W:.3f} meV")
print(f"Nearest-neighbour hopping J = {J:.3f} meV")
print(f"4J = {4*J:.3f} meV")
print(f"Localization field F = {field:.2f} kV/cm")
print(f"Energy drop e F a = {K_loc*photon:.2f} meV")
print(f"Largest rms spread within a cycle = {rms_cycle.max()*a:.2f} nm")
print(f"Second-neighbour energy t2 = {hop[2]:.4f} meV")
print(f"Residual width, longer hops only = {width_hops:.4f} meV")
print(f"Residual width, many minibands = {width_full:.4f} meV")
print(f"Least lowest-miniband weight = {weight_full:.4f}")
print(f"K=1.2 width: many-band {width_mid:.3f}, W*J0 {W*j0(1.2):.3f} meV")
print(f"Gap to second miniband = {gap:.1f} meV")
print(f"Barrier mass (rough) = {mass_barrier} electron masses")
print(f"Static width with that barrier mass = {W_heavy:.3f} meV")
print(f"Scattering time (rough) = {tau*1e12:.2f} ps")
print(f"w tau = {TWO_PI*freq*tau:.2f}")
print(f"Collision-free chance per period = {np.exp(-period/tau):.3f}")
print(f"Broadening hbar/tau = {broadening:.3f} meV")
print(f"Thermal energy at {temperature:.0f} K = {kT:.2f} meV")
print(f"Boltzmann factor of the gap = {np.exp(-gap/kT):.1e}")
print(f"Carrier density (rough) = {density/1e6:.0e} cm^-3")
print(f"Lattice permittivity (rough) = {eps_r}")
print(f"Miniband mass = {band_mass:.3f} electron masses")
print(f"Plasma frequency = {plasma/1e12:.3f} THz")
print(f"Screening measure (fp/f)^2 = {(plasma/freq)**2:.4f}")
print(f"Refractive index (rough) = {index}")
print(f"Stack of {stack_periods} periods = {stack:.2f} um")
print(f"Wavelength in the material = {wavelength:.1f} um")
print(f"Width at 5% excess field = {W*abs(j0(1.05*K_loc)):.3f} meV")
print(f"Breakdown field (rough) = {breakdown:.0f} kV/cm")
print(f"F / breakdown field = {field/breakdown:.3f}")
print(f"Intensity inside the material = {intensity/1e10:.2f} MW/cm^2")
print("all assertions hold")
```

Output:

```
First zero K = 2.404826
Series J0(2.40) = 0.002508
Series J0(2.41) = -0.002683
Chain test hopping J/(hbar w) = 0.2
K = 0.8000: width ratio 0.846287, |J0| 0.846287
K = 1.7000: width ratio 0.397985, |J0| 0.397985
K = 2.4048: width ratio 0.000000, |J0| 0.000000
K = 3.5000: width ratio 0.380128, |J0| 0.380128
Wide band: J/(hbar w) = 0.9, K = 1.7, phase = 0.7 rad
Wide band: largest phase-factor error = 4.0e-10
rms spread, 5 periods, K=1.2: 5.9635 sites
rms spread, 5 periods, first zero: 6.1e-08 sites
Well, barrier, period = 8.0, 4.0, 12.0 nm
Barrier height (rough) = 250 meV
Mass in wells (rough) = 0.067 electron masses
Drive frequency = 2.50 THz
Drive period = 0.400 ps
Photon energy = 10.339 meV
Lowest miniband edges = 41.539, 49.483 meV
Static miniband width W = 7.944 meV
Nearest-neighbour hopping J = 1.981 meV
4J = 7.923 meV
Localization field F = 20.72 kV/cm
Energy drop e F a = 24.86 meV
Largest rms spread within a cycle = 7.66 nm
Second-neighbour energy t2 = 0.0768 meV
Residual width, longer hops only = 0.0760 meV
Residual width, many minibands = 0.1027 meV
Least lowest-miniband weight = 0.9960
K=1.2 width: many-band 5.281, W*J0 5.332 meV
Gap to second miniband = 102.8 meV
Barrier mass (rough) = 0.092 electron masses
Static width with that barrier mass = 5.137 meV
Scattering time (rough) = 0.50 ps
w tau = 7.85
Collision-free chance per period = 0.449
Broadening hbar/tau = 1.316 meV
Thermal energy at 77 K = 6.64 meV
Boltzmann factor of the gap = 1.9e-07
Carrier density (rough) = 1e+15 cm^-3
Lattice permittivity (rough) = 12.9
Miniband mass = 0.134 electron masses
Plasma frequency = 0.216 THz
Screening measure (fp/f)^2 = 0.0075
Refractive index (rough) = 3.6
Stack of 50 periods = 0.60 um
Wavelength in the material = 33.3 um
Width at 5% excess field = 0.483 meV
Breakdown field (rough) = 400 kV/cm
F / breakdown field = 0.052
Intensity inside the material = 2.05 MW/cm^2
all assertions hold
```
